# Time Lag of Oxygen Permeation Through a 100 nm Silica Film: a program that tests the result

```python
"""Time lag of O2 permeation through a silica film.

Result under test: a film of thickness L, empty at t = 0, inlet held at
dissolved concentration c0 and outlet at zero, passes an amount Q(t) that
tends to J_s*(t - lag), with lag = L^2/(6 D) and J_s = D*c0/L.
Extensions under test:
  reacting outlet, flux = k_r*c(L), b = k_r*L/D:
      lag = L^2/(6 D) * (3 + b)/(1 + b)
  reversible traps holding K times the dissolved amount at equilibrium:
      lag is multiplied by 1 + K, whatever the trapping rate.
D = D0*exp(-E/(k T)) is the diffusivity of molecular O2.
Lengths are in nm and times in ms unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm

K_B_EV = const.k / const.e          # Boltzmann constant, eV/K
CM2_S_TO_NM2_MS = 1e14 / 1e3        # cm^2/s -> nm^2/ms


def diffusivity_cm2_s(temperature, prefactor, energy):
    return prefactor * np.exp(-energy / (K_B_EV * temperature))


def lag_formula(thickness, diff, b=np.inf, trap_ratio=0.0):
    outlet_factor = 1.0 if np.isinf(b) else (3 + b) / (1 + b)
    return thickness**2 / (6 * diff) * outlet_factor * (1 + trap_ratio)


def permeate(thickness, diff, time, b=np.inf, trap_ratio=0.0,
             trap_rate=0.0, cells=100):
    """Outlet flux and permeated amount at a given time, for c0 = 1.

    The diffusion equation is discretized in space; the resulting linear
    system, with the permeated amount as one more unknown, is advanced
    by a matrix exponential.
    """
    h = thickness / cells
    hop = diff / h**2
    n = cells - 1 if np.isinf(b) else cells
    one, amount = 2 * n, 2 * n + 1
    a = np.zeros((2 * n + 2, 2 * n + 2))
    for i in range(n):
        a[i, i] = -2 * hop
        a[i, i - 1 if i > 0 else one] = hop
        if i < n - 1:
            a[i, i + 1] = hop
    if np.isinf(b):
        a[amount, n - 1] = diff / h
    else:                            # last node owns half a cell
        k_r = b * diff / thickness
        a[n - 1, n - 2] = 2 * hop
        a[n - 1, n - 1] = -2 * hop - 2 * k_r / h
        a[amount, n - 1] = k_r
    for i in range(n):               # exchange with traps
        a[i, i] -= trap_rate * trap_ratio
        a[i, n + i] += trap_rate
        a[n + i, i] += trap_rate * trap_ratio
        a[n + i, n + i] -= trap_rate
    start = np.zeros(2 * n + 2)
    start[one] = 1.0
    state = expm(a * time) @ start
    return a[amount] @ state, state[amount]


def lag_simulated(thickness, diff, b=np.inf, trap_ratio=0.0, trap_rate=0.0):
    late = 20 * (1 + trap_ratio) * thickness**2 / diff
    flux, total = permeate(thickness, diff, late, b, trap_ratio, trap_rate)
    return late - total / flux


def flux_fraction(time, thickness, diff):
    n = np.arange(1, 60)
    decay = np.exp(-(n * np.pi / thickness)**2 * diff * time)
    return 1 + 2 * np.sum((-1.0)**n * decay)


# Example inputs; material values are rough.
thickness = 100.0                    # nm
temp_c = 1000.0
temp = temp_c + const.zero_Celsius
prefactor = 2.7e-4                   # cm^2/s
energy = 1.17                        # eV
c0 = 5e16                            # dissolved O2 at 760 Torr, cm^-3
density = 2.2                        # oxide, g/cm^3
reaction_length = 80.0               # D/k_r, nm
molar_sio2 = 60.08                   # g/mol
molar_o2 = 32.00                     # g/mol

d_cm = diffusivity_cm2_s(temp, prefactor, energy)
d_nm = d_cm * CM2_S_TO_NM2_MS
lag = lag_formula(thickness, d_nm)
b_example = thickness / reaction_length
lag_react = lag_formula(thickness, d_nm, b_example)

# Lag against the time-dependent solution. The grid error is of relative
# order (1/cells)^2 = 1e-4, hence the tolerance of 1e-3.
for film in (50.0, thickness, 200.0):
    assert abs(lag_simulated(film, d_nm) / lag_formula(film, d_nm) - 1) < 1e-3
for b in (0.1, b_example, 10.0):
    ratio = lag_simulated(thickness, d_nm, b) / lag_formula(thickness, d_nm, b)
    assert abs(ratio - 1) < 1e-3
for relative_rate in (2.0, 50.0):
    rate = relative_rate * d_nm / thickness**2
    trapped = lag_simulated(thickness, d_nm, np.inf, 1.0, rate)
    assert abs(trapped / lag_formula(thickness, d_nm, np.inf, 1.0) - 1) < 1e-3

# Approach to steady flow: series against the time-dependent solution.
steady = d_nm / thickness
for multiple in (0.5, 1.0, 3.0):
    flux, _ = permeate(thickness, d_nm, multiple * lag)
    series = flux_fraction(multiple * lag, thickness, d_nm)
    assert abs(flux / steady - series) < 1e-3

# Steady flux through a reacting outlet.
flux_react, _ = permeate(thickness, d_nm, 20 * thickness**2 / d_nm, b_example)
react_fraction = b_example / (1 + b_example)
assert abs(flux_react / steady - react_fraction) < 1e-6

# Gas impingement: closed form against an average over Maxwell speeds.
mass = molar_o2 * 1e-3 / const.N_A
pressure = const.atm
impinge = pressure / np.sqrt(2 * np.pi * mass * const.k * temp)
v_th = np.sqrt(const.k * temp / mass)
mean_v = v_th * quad(lambda s: s * np.exp(-s * s / 2), 0, 12)[0]
mean_v /= quad(lambda s: np.exp(-s * s / 2), -12, 12)[0]
assert abs(pressure / (const.k * temp) * mean_v / impinge - 1) < 1e-8
impinge_cm = impinge * 1e-4          # per cm^2 per s

# Oxide growth and the size of neglected effects.
units_sio2 = density * const.N_A / molar_sio2          # cm^-3
flux_zero = d_cm * c0 / (thickness * 1e-7)             # cm^-2 s^-1
speed = flux_zero * react_fraction / units_sio2 * 1e7  # nm/s
growth_in_lag = speed * lag_react * 1e-3               # nm
parabolic = 2 * d_cm * c0 / units_sio2 * 1e8 * 3600    # um^2/h
entry_needed = flux_zero / impinge_cm
assert growth_in_lag < 1e-3 * thickness
assert 1.0 < lag < 10.0 and 1.0 < lag_react < 10.0


def lag_at(celsius, e_act):
    d = diffusivity_cm2_s(celsius + const.zero_Celsius, prefactor, e_act)
    return lag_formula(thickness, d * CM2_S_TO_NM2_MS)


print(f"film thickness L: {thickness:.0f} nm")
print(f"temperature: {temp_c:.0f} C = {temp:.2f} K")
print(f"rough prefactor D0: {prefactor:.1e} cm2/s")
print(f"rough activation energy E: {energy:.2f} eV")
print(f"thermal energy kT: {K_B_EV * temp:.4f} eV")
print(f"E/kT: {energy / (K_B_EV * temp):.2f}")
print(f"Boltzmann factor: {np.exp(-energy / (K_B_EV * temp)):.3e}")
print(f"diffusivity D: {d_cm:.2e} cm2/s = {d_nm:.0f} nm2/ms")
print(f"time lag, formula: {lag:.2f} ms = {lag * 1e-3:.2e} s")
print(f"time lag, simulated: {lag_simulated(thickness, d_nm):.2f} ms")
for multiple in (1, 3):
    value = flux_fraction(multiple * lag, thickness, d_nm)
    print(f"flux / steady flux at {multiple} lag(s): {value:.3f}")
for e_act in (energy - 0.05, energy + 0.05):
    print(f"lag if E = {e_act:.2f} eV, same D0: {lag_at(temp_c, e_act):.2f} ms")
for celsius in (800, 900, 990, 1010, 1100):
    print(f"lag at {celsius} C: {lag_at(celsius, energy):.2f} ms")
membrane_s = lag_formula(1e6, d_nm) * 1e-3
print(f"lag of 1 mm membrane: {membrane_s:.2e} s = "
      f"{membrane_s / const.day:.1f} days")
print(f"rough D/k_r: {reaction_length:.0f} nm")
print(f"b = k_r L/D: {b_example:.2f}")
print(f"lag with reacting outlet: {lag_react:.2f} ms")
print(f"slow-reaction limit of lag: {lag_formula(thickness, d_nm, 0.0):.2f} ms")
print(f"lag with traps, K = 1: {lag_formula(thickness, d_nm, np.inf, 1):.2f} ms")
print(f"rough dissolved O2 c0: {c0:.0e} cm^-3")
print(f"rough oxide density: {density:.1f} g/cm3")
print(f"SiO2 units per volume N: {units_sio2:.2e} cm^-3")
print(f"steady flux, zero outlet: {flux_zero:.2e} cm^-2 s^-1")
print(f"reacting / zero-outlet steady flux: {react_fraction:.3f}")
print(f"oxide growth speed: {speed * 60:.2f} nm/min")
print(f"time to grow 1 nm: {1 / speed:.0f} s")
print(f"growth during reacting-outlet lag: {growth_in_lag:.1e} nm")
print(f"implied parabolic constant: {parabolic:.4f} um2/h")
print(f"gas pressure: {pressure / const.torr:.0f} Torr")
print(f"O2 impingement rate: {impinge_cm:.2e} cm^-2 s^-1")
print(f"entry probability to be exceeded: {entry_needed:.1e}")
print("checks complete")
```

It prints:

```
film thickness L: 100 nm
temperature: 1000 C = 1273.15 K
rough prefactor D0: 2.7e-04 cm2/s
rough activation energy E: 1.17 eV
thermal energy kT: 0.1097 eV
E/kT: 10.66
Boltzmann factor: 2.336e-05
diffusivity D: 6.31e-09 cm2/s = 631 nm2/ms
time lag, formula: 2.64 ms = 2.64e-03 s
time lag, simulated: 2.64 ms
flux / steady flux at 1 lag(s): 0.617
flux / steady flux at 3 lag(s): 0.986
lag if E = 1.12 eV, same D0: 1.68 ms
lag if E = 1.22 eV, same D0: 4.17 ms
lag at 800 C: 19.28 ms
lag at 900 C: 6.56 ms
lag at 990 C: 2.87 ms
lag at 1010 C: 2.43 ms
lag at 1100 C: 1.22 ms
lag of 1 mm membrane: 2.64e+05 s = 3.1 days
rough D/k_r: 80 nm
b = k_r L/D: 1.25
lag with reacting outlet: 4.99 ms
slow-reaction limit of lag: 7.93 ms
lag with traps, K = 1: 5.28 ms
rough dissolved O2 c0: 5e+16 cm^-3
rough oxide density: 2.2 g/cm3
SiO2 units per volume N: 2.21e+22 cm^-3
steady flux, zero outlet: 3.15e+13 cm^-2 s^-1
reacting / zero-outlet steady flux: 0.556
oxide growth speed: 0.48 nm/min
time to grow 1 nm: 126 s
growth during reacting-outlet lag: 4.0e-05 nm
implied parabolic constant: 0.0103 um2/h
gas pressure: 760 Torr
O2 impingement rate: 1.32e+23 cm^-2 s^-1
entry probability to be exceeded: 2.4e-10
checks complete
```
